# The transition temperature of Slater's ice-rule model of KH2PO4: test program

```python
"""
Slater's ice-rule model of KH2PO4: the transition is at k*Tc = eps/ln(2).

Every PO4 group (vertex) has two bonds to the layer below and two to the layer
above. Exactly two protons are near each vertex. Both near its upper or both
near its lower oxygens: energy 0. One of each (a "mixed" vertex): energy eps.
x = exp(-eps/kT), m = bonds per layer, N = number of vertices.
Claims: Z <= 2^m for 2x <= 1, Z = 2^m at 2x = 1, and
ln Z >= m ln 2 + (N/2) ln(2x) for 2x > 1, with free top and bottom.
phi = ln Z / N; p = polarization relative to saturation.
"""
from fractions import Fraction
from itertools import product
from math import comb, exp, log, sqrt

import numpy as np
from scipy.constants import Boltzmann, N_A, elementary_charge
from scipy.optimize import brentq, minimize_scalar


def neighbour(vertex, axis, nx, ny):
    """Next vertex index along one lateral axis of a periodic layer."""
    i, j = divmod(vertex, ny)
    if axis == 0:
        i = (i + 1) % nx
    else:
        j = (j + 1) % ny
    return i * ny + j


def list_proton_states(nx, ny, layers):
    """List all ice-rule states; bit 1 = proton at the upper end of its bond."""
    nv = nx * ny
    bits = np.array(list(product((0, 1), repeat=2 * nv)), dtype=np.uint8)
    mixed = np.zeros(len(bits), dtype=int)
    lower = [(2 * v, 2 * v + 1) for v in range(nv)]
    for layer in range(layers):
        first = bits.shape[1]
        for v in range(nv):
            kept_bits, kept_mixed = [], []
            near_lower = bits[:, list(lower[v])].astype(int).sum(axis=1)
            for pair in product((0, 1), repeat=2):
                near_upper = 2 - sum(pair)
                keep = near_lower + near_upper == 2
                old = bits[keep]
                new = np.tile(np.array(pair, dtype=np.uint8), (len(old), 1))
                kept_bits.append(np.hstack([old, new]))
                kept_mixed.append(mixed[keep] + (near_lower[keep] == 1))
            bits = np.vstack(kept_bits)
            mixed = np.concatenate(kept_mixed)
        axis = layer % 2
        lower = [(first + 2 * v, first + 2 * neighbour(v, axis, nx, ny) + 1)
                 for v in range(nv)]
    return bits, mixed


def apply_layer(psi, x, axis, nx, ny):
    """Carry a vector of bond states through one layer of vertices."""
    nv = nx * ny
    weight = np.zeros((2, 2, 2, 2))
    weight[0, 0, 0, 0] = weight[1, 1, 1, 1] = 1.0
    for low in ((0, 1), (1, 0)):
        for up in ((0, 1), (1, 0)):
            weight[low + up] = x
    for v in range(nv):
        pair = (2 * v, 2 * v + 1)
        psi = np.tensordot(weight, psi, axes=((0, 1), pair))
        psi = np.moveaxis(psi, (0, 1), pair)
    order = []
    for v in range(nv):
        order += [2 * v, 2 * neighbour(v, axis, nx, ny) + 1]
    return np.ascontiguousarray(psi.transpose(order))


def sector_rate(x, lines, nx, ny, layers=120, window=40):
    """Growth of ln Z per vertex in a long column with a given line number."""
    nb = 2 * nx * ny
    count = np.indices((2,) * nb).sum(axis=0)
    psi = (count == lines).astype(float)
    psi /= psi.sum()
    total = 0.0
    for layer in range(layers):
        psi = apply_layer(psi, x, layer % 2, nx, ny)
        norm = psi.sum()
        psi /= norm
        if layer >= layers - window:
            total += log(norm)
    return total / (window * nx * ny)


def slater_phi(p, x):
    """Closed form of Slater's ln Z per vertex at fixed polarization p."""
    if abs(p) == 1:
        return 0.0
    s = 1 - p * p
    r = s / (4 * x + sqrt(16 * x * x - (16 * x * x - 4) * s))
    a, b = (1 - 4 * x * r + p) / 2, (1 - 4 * x * r - p) / 2
    qp, qm = (1 + p) / 2, (1 - p) / 2
    return -qp * log(a / qp**2) - qm * log(b / qm**2)


def slater_phi_direct(p, x):
    """The same quantity by numerical maximization over the mixed fraction."""
    qp, qm = (1 + p) / 2, (1 - p) / 2
    bond_entropy = -qp * log(qp) - qm * log(qm)

    def negative(c):
        a, b = (1 - c + p) / 2, (1 - c - p) / 2
        s_vertex = -a * log(a) - b * log(b) - c * log(c / 4)
        return -(s_vertex + c * log(x) - 2 * bond_entropy)

    best = minimize_scalar(negative, bounds=(1e-12, 1 - abs(p) - 1e-12),
                           method="bounded", options={"xatol": 1e-11})
    return -best.fun


# ---- model energy and the predicted transition temperature
eps_meV = 7.0
eps = eps_meV * 1e-3 * elementary_charge
Tc = eps / (Boltzmann * log(2))


def boltz(t):
    """x at the temperature t*Tc."""
    return exp(-eps / (Boltzmann * t * Tc))


# ---- direct listing of proton states on a piece of the 3D network
NX, NY, LAYERS = 2, 2, 4
nv = NX * NY
m, N = 2 * nv, nv * LAYERS
bits, mixed = list_proton_states(NX, NY, LAYERS)
sums = bits.reshape(len(bits), LAYERS + 1, m).astype(int).sum(axis=2)
assert np.all(sums == sums[:, :1])      # lines never end inside the crystal
table = np.zeros((m + 1, N + 1), dtype=int)
np.add.at(table, (sums[:, 0], mixed), 1)
powers = np.arange(N + 1)


def Z_listed(x):
    return float((table * x**powers).sum())


half = Fraction(1, 2)
sectors = [sum(int(table[k, n]) * half**n for n in range(N + 1))
           for k in range(m + 1)]
assert sectors == [comb(m, k) for k in range(m + 1)]
mean_mixed = sum(int(table[k, n]) * n * half**n
                 for k in range(m + 1) for n in range(N + 1)) / sum(sectors)
assert mean_mixed == Fraction(N, 2)

for t in (0.3, 0.6, 0.9, 0.99):
    assert 2 <= Z_listed(boltz(t)) < 2**m
for t in (1.01, 1.1, 1.5, 5.0):
    x = boltz(t)
    assert log(Z_listed(x)) >= m * log(2) + N / 2 * log(2 * x)

x_cross = brentq(lambda x: Z_listed(x) - 2**m, 0.2, 0.9, xtol=1e-14)
T_cross = -eps / (Boltzmann * log(x_cross))
assert abs(T_cross / Tc - 1) < 1e-9

# Field along c: h = mu*E/kT; weight relative to the saturated state.
pol = LAYERS * (np.arange(m + 1) - nv)
for t in (0.6, 0.9, 1.0):
    by_sector = (table * boltz(t)**powers).sum(axis=1)
    for h in (0.01, 0.3, 2.0):
        relative = float((by_sector * np.exp(h * (pol - N))).sum())
        assert 1 <= relative <= 2**m

# The transfer matrix must reproduce the listed partition function.
for t in (0.7, 1.3):
    psi = np.ones((2,) * m)
    for layer in range(LAYERS):
        psi = apply_layer(psi, boltz(t), layer % 2, NX, NY)
    assert abs(psi.sum() / Z_listed(boltz(t)) - 1) < 1e-11

# ---- Slater's closed form against direct maximization, and its shape
for t in (0.7, 0.9, 1.0, 1.1, 2.0):
    for p in (0.0, 0.2, 0.5, 0.9):
        assert abs(slater_phi(p, boltz(t)) - slater_phi_direct(p, boltz(t))) < 1e-8
grid = np.linspace(0, 0.999, 300)
for t in (0.7, 0.95, 0.999):
    values = np.array([slater_phi(p, boltz(t)) for p in grid])
    assert np.all(values < 0) and np.all(np.diff(values) > 0)
for t in (1.001, 1.05, 2.0):
    values = np.array([slater_phi(p, boltz(t)) for p in grid])
    assert np.all(values > 0) and np.all(np.diff(values) < 0)
assert max(abs(slater_phi(p, boltz(1.0))) for p in grid) < 1e-12


def slater_energy(t):
    """Energy per vertex in units of eps, from the slope of direct phi."""
    y, d = log(boltz(t)), 1e-3
    return (slater_phi_direct(0.0, exp(y + d))
            - slater_phi_direct(0.0, exp(y - d))) / (2 * d)


for t in (1.05, 1.5, 3.0):
    x = boltz(t)
    assert abs(slater_energy(t) - 2 * x / (1 + 2 * x)) < 1e-5

# ---- long column of the 3D network, 3 x 2 vertices in each layer
CX, CY = 3, 2
cv = CX * CY
temps = (0.9, 1.0, 1.1, 1.5)
rates = {t: [sector_rate(boltz(t), k, CX, CY) for k in range(cv + 1)]
         for t in temps}
for t in temps:
    x = boltz(t)
    assert abs(rates[t][0]) < 1e-12
    assert abs(rates[t][1] - log(2 * x) / cv) < 1e-10
    if t < 1:
        assert max(rates[t][1:]) < 0
    elif t == 1.0:
        assert max(abs(r) for r in rates[t]) < 1e-10
    else:
        assert max(rates[t]) >= log((1 + 2 * x) / 2) >= 0.5 * log(2 * x) > 0

# ---- printed results
x_c = boltz(1.0)
jump_meV = eps_meV * 2 * x_c / (1 + 2 * x_c)
jump_J_mol = jump_meV * 1e-3 * elementary_charge * N_A
print(f"model energy eps = {eps_meV:.1f} meV")
print(f"eps/k = {eps / Boltzmann:.2f} K")
print(f"Tc = eps/(k ln 2) = {Tc:.2f} K")
print(f"k Tc = {Boltzmann * Tc / elementary_charge * 1e3:.3f} meV")
print(f"Slater energy jump at Tc = {jump_meV:.3f} meV per PO4 group")
print(f"Slater energy jump at Tc = {jump_J_mol:.1f} J/mol")
print(f"Slater entropy jump at Tc = {jump_J_mol / Tc:.3f} J/(mol K)")
print(f"listed piece: groups N = {N}, layers = {LAYERS}, bonds per layer m = {m}")
print(f"listed piece: ice-rule states = {len(bits)}")
print(f"listed piece: 2^m = {2**m}, Z at Tc = {Z_listed(0.5):.6f}")
print(f"listed piece: Z reaches 2^m at T = {T_cross:.2f} K")
print(f"listed piece: mean mixed groups at Tc = {float(mean_mixed):.3f}")
print("listed piece: sector sums at Tc, 0 to m lines =", *[int(s) for s in sectors])
for t in (0.9, 1.1):
    print(f"listed piece: Z at T/Tc = {t:.1f} is {Z_listed(boltz(t)):.3f}")
print(f"column: {CX} x {CY} groups per layer, periodic sideways")
print("T/Tc | T (K) | 2x | column phi | (1/2)ln 2x | Slater phi (largest over p)")
for t in temps:
    x = boltz(t)
    slater_best = max(slater_phi(p, x) for p in (0.0, 1.0))
    print(f"{t:.1f} | {t * Tc:.2f} | {2 * x:.4f} | {max(rates[t]) + 0.0:.5f} | "
          f"{0.5 * log(2 * x):.5f} | {slater_best:.5f}")
for t in (0.9, 1.1):
    print(f"T/Tc = {t:.1f}: lines | p | column phi(p) | Slater phi(p)")
    for k in range(cv + 1):
        p = 1 - k / cv
        print(f"{k} | {p:.3f} | {rates[t][k]:.5f} | {slater_phi(p, boltz(t)):.5f}")
for t in (1.1, 1.5):
    x = boltz(t)
    print(f"Slater energy at T/Tc = {t:.1f}: {eps_meV * 2 * x / (1 + 2 * x):.3f} meV")
print("finished without a failed check")
```

Output:

```
model energy eps = 7.0 meV
eps/k = 81.23 K
Tc = eps/(k ln 2) = 117.19 K
k Tc = 10.099 meV
Slater energy jump at Tc = 3.500 meV per PO4 group
Slater energy jump at Tc = 337.7 J/mol
Slater entropy jump at Tc = 2.882 J/(mol K)
listed piece: groups N = 16, layers = 4, bonds per layer m = 8
listed piece: ice-rule states = 189682
listed piece: 2^m = 256, Z at Tc = 256.000000
listed piece: Z reaches 2^m at T = 117.19 K
listed piece: mean mixed groups at Tc = 8.000
listed piece: sector sums at Tc, 0 to m lines = 1 8 28 56 70 56 28 8 1
listed piece: Z at T/Tc = 0.9 is 140.142
listed piece: Z at T/Tc = 1.1 is 427.565
column: 3 x 2 groups per layer, periodic sideways
T/Tc | T (K) | 2x | column phi | (1/2)ln 2x | Slater phi (largest over p)
0.9 | 105.47 | 0.9259 | 0.00000 | -0.03851 | 0.00000
1.0 | 117.19 | 1.0000 | 0.00000 | 0.00000 | -0.00000
1.1 | 128.91 | 1.0650 | 0.03478 | 0.03151 | 0.03200
1.5 | 175.79 | 1.2599 | 0.13158 | 0.11552 | 0.12218
T/Tc = 0.9: lines | p | column phi(p) | Slater phi(p)
0 | 1.000 | 0.00000 | 0.00000
1 | 0.833 | -0.01284 | -0.01169
2 | 0.667 | -0.02321 | -0.02116
3 | 0.500 | -0.03121 | -0.02846
4 | 0.333 | -0.03688 | -0.03364
5 | 0.167 | -0.04026 | -0.03674
6 | 0.000 | -0.04139 | -0.03777
T/Tc = 1.1: lines | p | column phi(p) | Slater phi(p)
0 | 1.000 | 0.00000 | 0.00000
1 | 0.833 | 0.01050 | 0.00967
2 | 0.667 | 0.01918 | 0.01765
3 | 0.500 | 0.02597 | 0.02391
4 | 0.333 | 0.03086 | 0.02840
5 | 0.167 | 0.03380 | 0.03110
6 | 0.000 | 0.03478 | 0.03200
Slater energy at T/Tc = 1.1: 3.610 meV
Slater energy at T/Tc = 1.5: 3.903 meV
finished without a failed check
```
